# R-Matrix Transport from One Neumann Diagonalization, with the Buttle Correction

An electron of energy 0.5 eV crosses a double-barrier diode, and its scattering matrix is computed from 20 interior basis functions. The result is unitary to $10^{-16}$, so no probability is lost. Yet one of its elements is wrong by 0.27, on a scale where the largest possible modulus is 1. Larger bases help slowly: between 5 meV and 1 eV the largest error in $S$ is 0.071 with 80 functions, 0.035 with 160 and 0.017 with 320. Each doubling of the basis buys a factor of two.

The diode is 20 nm long, with layers of 4.5, 3, 5, 3 and 4.5 nm. The two 3 nm layers are barriers 0.30 eV high, and a bias of 0.10 V drops linearly over the whole length. The effective mass is $0.067\,m_e$ everywhere. To see why the calculation conserves probability so well and converges so badly, we need the scheme itself.

## The naive scheme

Let $M$ coupled transverse modes form a vector $\Psi(x)$ that obeys

$$-t\Psi''+V(x)\Psi=E\Psi,\qquad t=\frac{\hbar^2}{2m},\qquad 0\le x\le L .$$

Here $V$ is a real symmetric matrix. Outside the region the modes are uncoupled and their potentials $U_c$ are constant, where the channel index $c$ labels both lead and mode. For the diode $M=1$, $t=0.56865$ eV nm², and $U=0$ on the left and $-0.10$ eV on the right.

Integrating the equation from the left anew at each energy would give $S$, but the work would be repeated for every energy. Instead, diagonalize the interior once. Let $\chi_\lambda$ be the real, normalized eigenfunctions with levels $E_\lambda$ and zero slope at both ends. Multiply the equation for $\Psi$ by $\chi_\lambda$ and integrate by parts:

$$E\!\int\!\chi_\lambda\!\cdot\!\Psi=-t\,[\chi_\lambda\!\cdot\!\Psi']_0^L+t\!\int\!\chi_\lambda'\!\cdot\!\Psi'+\int\!\chi_\lambda\!\cdot\! V\Psi .$$

A second integration by parts, now moving the derivative off $\Psi'$, gives $t\int\chi_\lambda'\cdot\Psi'=-t\int\chi_\lambda''\cdot\Psi$, because the boundary term contains $\chi_\lambda'=0$. The last two terms therefore add up to $E_\lambda\int\chi_\lambda\cdot\Psi$.

Write $D_c$ for the outward derivative, which is $-\Psi'(0)$ on the left and $+\Psi'(L)$ on the right, and $\gamma_{\lambda c}$ for the value of $\chi_\lambda$ at surface channel $c$. Then

$$(E_\lambda-E)\int\chi_\lambda\cdot\Psi=t\sum_c\gamma_{\lambda c}D_c .$$

These integrals are the expansion coefficients of $\Psi$ in the $\chi_\lambda$. Summing the expansion at the surface gives

$$\Psi_c=\sum_{c'}R_{cc'}D_{c'},\qquad R_{cc'}(E)=t\sum_\lambda\frac{\gamma_{\lambda c}\gamma_{\lambda c'}}{E_\lambda-E}.$$

This is the Wigner–Eisenbud $R$-matrix, a length in these units. Energy enters through the denominators alone, so after one diagonalization each new energy costs a sum over levels.

For the diagonalization, use cosines $\phi_p\propto\cos(p\pi x/L)$ with $p=0,\dots,N-1$ in each mode, normalized to one, and the matrix

$$H_{pq}=\int(t\,\phi_p'\phi_q'+\phi_pV\phi_q)\,dx .$$

With $F_{cp}$ the value of $\phi_p$ at surface $c$, the pole sum is equivalent to $R^{(N)}=t\,F(H-E)^{-1}F^T$.

## From $R$ to $S$

In an open channel, let $s$ be the distance outward from the surface and $k_c=\sqrt{(E-U_c)/t}$. Flux-normalized waves are

$$\Psi_c(s)=\frac{a_ce^{-ik_cs}+b_ce^{ik_cs}}{\sqrt{k_c}},\qquad D_c=i\sqrt{k_c}\,(b_c-a_c),$$

with $a$ incoming and $b$ outgoing. Multiply $\Psi=RD$ by $\sqrt k$ and define $\rho=\sqrt k\,R\sqrt k$. This gives $a+b=i\rho(b-a)$. Collecting terms, $(1-i\rho)b=-(1+i\rho)a$, so

$$S=-(1-i\rho)^{-1}(1+i\rho)=1-2(1-i\rho)^{-1}.$$

The second form follows from $1+i\rho=2-(1-i\rho)$.

The first half of the puzzle is now solved. A real symmetric $\rho$ has real eigenvalues $\rho_j$, and the eigenvalues of $S$ are $-(1+i\rho_j)/(1-i\rho_j)$, which have modulus 1. Truncating the pole sum leaves $R$ real and symmetric, so $S$ remains unitary however poor $R$ is. Flux conservation tests the algebra but says nothing about convergence.

For two channels, the determinant of $1-i\rho$ is $(1-i\rho_{11})(1-i\rho_{22})+\rho_{12}^2=1-\det\rho-i\,\mathrm{tr}\,\rho$, and the off-diagonal element of its inverse is $i\rho_{12}$ divided by this determinant. Hence

$$T=|S_{21}|^2=\frac{4\rho_{12}^2}{(1-\det\rho)^2+(\mathrm{tr}\,\rho)^2}.$$

## What the pole sum leaves out

For large $p$ the kinetic energy dominates, $H_{pp}\approx t(p\pi/L)^2$, and $\phi_p^2=2/L$ at either surface. The omitted diagonal part of $R$ is therefore about

$$\delta=\sum_{p\ge N}\frac{t\,(2/L)}{t\,(p\pi/L)^2}=\frac{2L}{\pi^2}\sum_{p\ge N}\frac1{p^2}\approx\frac{2L}{\pi^2(N-\frac12)} .$$

The last step replaces $1/p^2$ by the integral of $1/x^2$ from $p-\frac12$ to $p+\frac12$. For $N=80$ this is $40/(9.870\times79.5)=0.0510$ nm. The element $R_{LL}$ of the diode, taken at 129.75 meV, midway between two levels, is too small by 0.0510 nm. Between opposite surfaces the terms carry $(-1)^p$ and largely cancel, so the damage is mostly diagonal.

To see what this does to $S$, vary $S=1-2(1-i\rho)^{-1}$. With $(1-i\rho)^{-1}=(1-S)/2$,

$$\delta S=-2(1-i\rho)^{-1}\,i\,\delta\rho\,(1-i\rho)^{-1}=-\frac i2(1-S)\,\delta\rho\,(1-S).$$

Setting $\delta\rho=-\delta\,k$, and noting that $1-S$ has norm at most 2, we find an error of at most $2\delta k_{\max}$ to first order in $\delta$. In the opening case the estimate above, which neglects $E$ beside the kinetic energy, gives $\delta\approx0.208$ nm. The larger wave number, in the right lead, is $\sqrt{0.6/0.56865}=1.03$ nm⁻¹. The estimated limit is therefore 0.43, and the actual error of 0.27 lies below it. The bound grows with $k$, so a basis that looks adequate at a low-energy resonance may fail higher up.

The origin of the slow tail is a mismatch of slopes. Every cosine has zero slope at the surface, and so does every finite sum of cosines. A scattering state generally has $D_c\neq0$. The series still converges to the right surface value, but it has to build a corner from functions that are flat there, and its coefficients fall only as $p^{-2}$.

Two comparisons at 129.75 meV support this reading. First, better levels do not help. Taking the lowest 80 levels from a 320-function diagonalization leaves an error of $5.1\times10^{-2}$ nm in $R$, the same as with the 80-function levels. Second, free end slopes do help. The same integrals for $H$, evaluated with 80 Legendre polynomials, give an error of $1.0\times10^{-4}$ nm with no correction at all. The integral form of $H$ does not force the slope of the basis functions to vanish; zero slope emerges as a property of the converged low levels. The slow convergence thus belongs to truncating a set of zero-slope functions, not to the $R$-matrix relation.

A Legendre basis is one remedy. The other keeps the cosines, whose kinetic matrix is diagonal, and adds the missing tail analytically.

## The Buttle correction

Divide the cosines into a retained set, $p<N$, and an omitted set, $p\ge N$. In the omitted block, replace the potential of each mode by its average $\bar V$ over the region and drop the coupling between modes. Neglect also the potential's coupling between the two sets. The matrix $H-E$ is then block diagonal, so its inverse is too, and $R$ becomes the sum of the retained part and

$$R^{\rm tail}=\sum_{p\ge N}\frac{t\,(2/L)(\pm1)^p}{\bar V+t(p\pi/L)^2-E}=\frac{2L}{\pi^2}\sum_{p\ge N}\frac{(\pm1)^p}{p^2-z^2},\qquad z=\frac L\pi\sqrt{\frac{E-\bar V}{t}} .$$

The upper sign applies to the same surface and the lower to opposite surfaces. The tail has no elements between different modes.

The full sum from $p=0$ is the $R$-matrix of a uniform region. To find it, set $D=0$ at the left, so $\Psi=\cos qx$ with $q=\pi z/L$. The outward slope at the right is $-q\sin qL$. Dividing the two surface values by it gives

$$R^0_{\rm same}=-\frac{\cot qL}{q},\qquad R^0_{\rm opposite}=-\frac1{q\sin qL}.$$

One could subtract the first $N$ terms from these closed forms. But when $E$ meets one of the uniform region's own levels with $p<N$, two infinities must cancel. It is safer to sum the tail directly. Split

$$\frac1{p^2-z^2}=\frac1{2z}\left[\frac1{p-z}-\frac1{p+z}\right]$$

and use the digamma function $\psi$, which obeys $\psi(x+1)=\psi(x)+1/x$. Adding terms from $N$ to a large upper limit leaves differences of $\psi$. Those at the upper limit cancel as it grows, and

$$\sum_{p\ge N}\frac1{p^2-z^2}=\frac{\psi(N+z)-\psi(N-z)}{2z}.$$

For alternating signs, define $\beta(x)=\sum_{j\ge0}(-1)^j/(x+j)$. Separating even and odd $j$ turns it into $\beta(x)=\frac12[\psi(\frac{x+1}2)-\psi(\frac x2)]$, and

$$\sum_{p\ge N}\frac{(-1)^p}{p^2-z^2}=(-1)^N\,\frac{\beta(N-z)-\beta(N+z)}{2z}.$$

Below $\bar V$, $z$ is imaginary and both results remain real. At $z=0$ they have finite limits. At $z=N$ the first omitted term diverges, so above $\bar V$ the method needs $z$ well below $N$. One diagonalization therefore serves only energies well below the top of the retained spectrum.

## What error remains

The correction neglects the potential's coupling between the two sets and its structure in the omitted block. Let $u$ be the interior solution driven by unit slope at one surface. Its coupling to an omitted cosine is the cosine coefficient of $Vu$. If $V$ jumps by $\Delta V_j$ at $x_j$, integration by parts within each layer gives

$$(Vu)_q\approx-\sqrt{\frac2L}\,\frac L{q\pi}\sum_j\Delta V_j\,u(x_j)\sin\frac{q\pi x_j}L .$$

This reaches the surface through a factor proportional to $1/q^2$, so the error contains sums of $\sin(q\theta_j)/q^3$ with $\theta_j=\pi x_j/L$. Because the sine alternates, such a sum is not of order $N^{-2}$. Treating $q^{-3}$ as constant over a few oscillations and summing the geometric series gives

$$\sum_{q\ge N}\frac{\sin q\theta}{q^3}\approx\frac{\cos[(N-\frac12)\theta]}{2N^3\sin(\theta/2)} .$$

Other contributions, such as the square of $(Vu)_q$ divided by the kinetic energy, are sums of $q^{-4}$ and also scale as $N^{-3}$. This is a scaling estimate, not a bound. It predicts an error $C(N)/N^3$ whose prefactor depends on where the cut-off falls relative to the layer edges.

The largest errors of $R$ at 129.75 meV, measured against an independent solution, are:

| $N$ | pole sum (nm) | with Buttle (nm) |
|---|---|---|
| 40 | $1.0\times10^{-1}$ | $1.3\times10^{-3}$ |
| 80 | $5.1\times10^{-2}$ | $4.5\times10^{-5}$ |
| 160 | $2.5\times10^{-2}$ | $5.7\times10^{-6}$ |
| 320 | $1.3\times10^{-2}$ | $7.2\times10^{-7}$ |

The independent solution expands $\Psi$ in a power series within each layer and joins value and slope at the edges. For $S$ it is matched directly to the lead waves.

The corrected error falls by 29 from $N=40$ to 80, but by 8 in each later doubling. The edges of this diode lie at 9, 15, 25 and 31 times $L/40$. At $N=40$ each $N\theta_j$ is an odd multiple of $\pi$, while at 80, 160 and 320 it is an even multiple. The cosine in the estimate changes sign between the two cases, whereas the $q^{-4}$ sums have no such alternation. The two parts then combine differently, and a power read from $N=40$ and $N=80$ would mislead.

All phases return when $N$ grows by 80. Comparing sizes 160 apart, with the smaller running from 80 to 159, gives median powers of $-1.00$ for the pole sum and $-3.01$ with the correction. For $N$ from 240 to 319, $N^3$ times the corrected error ranges from 11 to 104 nm. This pattern differs from that of the preceding 80 sizes by at most 1.3% of its maximum.

Potentials without interior jumps lack the leading $1/q$ coupling, but the sums of $q^{-4}$ from the surfaces can remain. Smoothness inside the region alone therefore does not guarantee a higher power.

## The resonance by hand

With $N=80$ and the correction, the lowest transmission peak of the diode lies at 38.24 meV. There $k_L=0.2593$ and $k_R=0.4931$ nm⁻¹. The pole sum gives $R_{LL}=-1.5466$, $R_{LR}=3.5423$ and $R_{RR}=-0.1816$ nm. The tail adds 0.0510 nm to each diagonal element and 0.0003 nm to the other, so

$$R_{LL}=-1.4956,\qquad R_{LR}=3.5426,\qquad R_{RR}=-0.1306\ \text{nm}.$$

Scaling by the wave numbers gives $\rho_{11}=-0.388$, $\rho_{22}=-0.064$ and $\rho_{12}=\sqrt{k_Lk_R}\,R_{LR}=1.267$. Then $\rho_{12}^2=1.605$, $\det\rho=-1.580$ and $\mathrm{tr}\,\rho=-0.452$, and

$$T=\frac{4\times1.605}{2.580^2+0.452^2}=\frac{6.42}{6.86}=0.936 .$$

The full width at half maximum is 4.966 meV, in agreement with the independent solution. Without the tail, the same 80 functions give 4.900 meV, 1.3% too narrow, and place the peak 0.017 meV too low. The position and width of this peak thus change little, even though the same uncorrected basis has errors up to 0.071 in $S$ over the wider range. With the tail, that largest error is $7\times10^{-4}$.

The interior levels need not be resonances. The lowest three are at $-51.3$, 27.9 and 42.6 meV, and none coincides with the peak. They belong to a box closed by zero-slope walls and depend on where those walls are placed: adding 2 nm of flat lead on each side moves them to $-73.5$, 17.2 and 38.2 meV, and adding 4 nm moves them to $-83.5$, 11.5 and 28.6 meV, while the peak stays where it is. When the barriers isolate the well better, one level stays near the resonance: with 6 nm barriers the peak is at 39.4 meV and the nearest level lies within 0.5 meV of it for all three wall positions. The leads enter when $R$ is converted to $S$.

## Closed channels

In a wire with several modes, some channels may lie above the energy of the electron. There the outer solution decays as $e^{-\kappa s}$ with $\kappa=\sqrt{(U_c-E)/t}$, so $D=-\kappa\Psi$. Denote open channels by $o$ and closed ones by $x$. The closed rows of $\Psi=RD$ read

$$-\kappa^{-1}D_x=R_{xo}D_o+R_{xx}D_x\quad\Rightarrow\quad D_x=-(R_{xx}+\kappa^{-1})^{-1}R_{xo}D_o .$$

Inserting this in the open rows gives

$$R_{\rm eff}=R_{oo}-R_{ox}(R_{xx}+\kappa^{-1})^{-1}R_{xo},$$

which is again real and symmetric. For full accuracy the tail should be added before this elimination, because the truncated basis misses the surface slopes of the closed channels too.

Take a hard-walled wire 20 nm wide with the same mass, keeping two modes with thresholds at 14.0 and 56.1 meV. Over the middle 8 nm of a 20 nm region, a potential rises linearly across the wire from 0 to 0.10 eV and couples the modes by $-18.0$ meV. At 40 meV the second mode is closed and the transmission is 0.180. With 80 cosines per mode, the correction reduces the largest error in $S$ from $6.1\times10^{-3}$ to $2.7\times10^{-6}$. At 100 meV both modes are open, the transmission summed over modes is 1.166, and the error falls from $1.8\times10^{-2}$ to $7.7\times10^{-6}$. These errors refer to the two-mode model. The third mode, with its threshold at 126 meV, is left out, and its effect is not included in them. Although closed, it raises the transmission to 0.181 at 40 meV and to 1.217 at 100 meV, so the two-mode values are not converged in the number of modes.

## What the diode model leaves out

The layer widths, barrier height and mass are rough typical values for a GaAs/AlGaAs resonant tunnelling diode, but numerical convergence does not make 38 meV a prediction for a real one. The tests at 0.5 eV and up to 1 eV probe the numerical method only: the L valleys of GaAs lie about 0.3 eV above the band edge, so a single parabolic band does not describe the material at those energies. A barrier mass of $0.092\,m_e$ would lower the resonance by 7 meV and halve its width to 2.5 meV. Nonparabolicity in the well, with a rough coefficient of 0.6 eV⁻¹, lowers it by 1.5 meV. The largest estimated shift comes from charge. Take contacts doped at $10^{18}$ cm⁻³ at 300 K, and use their zero-temperature Fermi energy of 54 meV as the chemical potential, which is somewhat too high at this temperature and so overestimates the charge. Filling the well to half the emitter occupation then stores about $4\times10^{11}$ electrons per cm². Midway between ideal contacts this raises the well by $e^2nL/4\varepsilon\approx27$ meV, five times the resonance width. This figure takes the filling at the unshifted level; a raised level fills less, so the shift is overestimated for this reason too. At this bias the emitter's share of the filling is also 0.37 rather than one half. With that share, the collector's contribution, the 300 K chemical potential of 42 meV and the raised level fed back, the same estimate gives about 11 meV, twice the width and still the largest of these shifts. The contact screening length, about 5 nm in a zero-temperature estimate and somewhat longer at 300 K, is also not small beside 20 nm, so part of the bias would drop outside the region. A scattering time of roughly 0.2 ps implies a broadening of 3.3 meV, comparable to the coherent width, and $k_BT=26$ meV exceeds both. The applied field of 0.05 MV/cm is well below the rough breakdown field of GaAs, a few tenths of a MV/cm. A quantitative current therefore needs a self-consistent potential, a position-dependent mass and scattering. The derivation above assumes a uniform mass, so both the interior matrix and the tail would have to be reworked for the second of these.

The numerical output follows.

## Values computed for the example and the checks

```
t = hbar^2/2m: 0.56865 eV nm^2; region length L: 20.0 nm
mass: 0.067 m_e; barrier: 0.30 eV; bias: 0.10 V
layer widths (nm): 4.5 3.0 5.0 3.0 4.5
lowest five interior levels (meV): -51.25 27.93 42.56 216.95 282.39
mean potential of the region: 40.00 meV
resonance, N=80 pole sum: 38.2228 meV, FWHM 4.8997 meV, peak T 0.93860
resonance, N=80 with Buttle: 38.2413 meV, FWHM 4.9658 meV, peak T 0.93575
resonance, power series: 38.2400 meV, FWHM 4.9661 meV, peak T 0.93574
at resonance: k left 0.25932, k right 0.49305 1/nm
R pole sum (nm): LL -1.546552, LR 3.542306, RR -0.181551
R tail (nm): LL 0.050978, LR 0.000321, RR 0.050978
R corrected (nm): LL -1.495573, LR 3.542626, RR -0.130573
T from the two-channel formula: 0.93575
energy of the R test: 129.754 meV
S tested from 5 meV to 1 eV; largest element errors:
N | R pole sum (nm) | R Buttle (nm) | S pole sum | S Buttle
20 | 2.091e-01 | 2.384e-03 | 3.109e-01 | 5.589e-02
40 | 1.040e-01 | 1.298e-03 | 1.425e-01 | 4.775e-03
80 | 5.097e-02 | 4.467e-05 | 7.057e-02 | 6.949e-04
160 | 2.541e-02 | 5.711e-06 | 3.500e-02 | 8.692e-05
320 | 1.268e-02 | 7.201e-07 | 1.744e-02 | 1.085e-05
median power of N in R error, equal phases: pole sum -1.003, Buttle -3.006
N^3 times Buttle R error, N=240-319: 10.6 to 103.8 nm
change of this prefactor after 80 functions: 1.3 % of its maximum
missing R_LL at N=80: 0.050951 nm; estimate 0.050979 nm
N=20 pole sum at 0.5 eV: unitarity defect 1e-16, S error 0.2700
first 80 of 320 levels: R error 5.099e-02 nm, Buttle 1.412e-05 nm
80 Legendre functions, no tail: R error 1.004e-04 nm
wire: width 20 nm, ramp 0.10 eV over 8 nm, thresholds (meV): 14.03 56.12 126.28
wire mode coupling: -18.013 meV
wire at 40 meV: 1 open, total T 0.18009, S error 6.06e-03 -> 2.73e-06
wire at 100 meV: 2 open, total T 1.16569, S error 1.81e-02 -> 7.72e-06
rough inputs: barrier mass 0.092 m_e, alpha 0.6 1/eV, doping 1e+18 cm^-3
rough inputs: phonon time 0.2 ps, relative permittivity 12.9
barrier mass: shift -7.14 meV, FWHM 2.486 meV
well nonparabolicity: shift -1.48 meV
kT at 300 K: 25.85 meV; phonon broadening: 3.29 meV
contact Fermi energy: 54.4 meV; screening length: 5.09 nm
well sheet density: 3.81e+11 cm^-2; charging shift: 26.8 meV
applied field: 0.050 MV/cm
lifetime hbar/FWHM: 0.133 ps
```
